# Can octahedral WH6 be built from sd5 hybrids?

**Question**

I am stuck on an exercise about tungsten hexahydride. Tungsten has one 6s and five 5d valence orbitals, so I should form six equivalent sd⁵ hybrids, use their orthogonality to find the preferred H–W–H angles, and then test whether an octahedral WH₆ can have those angles.

I expected six equivalent hybrids to point to the corners of an octahedron. When I build them that way, neighbouring hybrids are not orthogonal, and opposite ones seem to be the same function. Have I made a sign error? If the octahedron is wrong, how can six directions all be equivalent, and what does the failure cost in energy?

**Answer**

There is no sign error. Both of your observations are correct, and together they answer the exercise.

**The hybrid and its weights**

Assume that the six hybrids are real, orthonormal and equivalent, and that each is cylindrically symmetric about its own axis $\mathbf n$. Six orthonormal functions in a six-dimensional space form a complete basis, so the squared s coefficients add up to the norm of the s orbital, which is 1. Equivalence makes each of them $1/6$, leaving $5/6$ for d:

$$h_{\mathbf n}=\sqrt{\tfrac16}\,s+\sqrt{\tfrac56}\,d_\sigma(\mathbf n).$$

Here $d_\sigma(\mathbf n)$ is the $d_{z^2}$ shape turned so that its long axis lies along $\mathbf n$. Its normalized angular part is $\sqrt{5/4\pi}\,P_2(\mathbf n\cdot\mathbf r)$, where $\mathbf r=(x,y,z)$ is a unit vector and $P_2(u)=(3u^2-1)/2$. I take both coefficients positive, so that s and d reinforce each other along the axis.

**The overlap of two hybrids**

Put $\mathbf n$ along $z$ and $\mathbf n'=(\sin\theta,0,\cos\theta)$. Then

$$P_2(\mathbf n'\cdot\mathbf r)=\tfrac32\left(x^2\sin^2\theta+z^2\cos^2\theta+2xz\sin\theta\cos\theta\right)-\tfrac12 .$$

The $xz$ term is orthogonal to $d_{z^2}$. Write $x^2=\tfrac12(1-z^2)+\tfrac12(x^2-y^2)$; the $x^2-y^2$ term is orthogonal to it as well. What remains is

$$\tfrac34\sin^2\theta-\tfrac12+z^2\left(\tfrac32\cos^2\theta-\tfrac34\sin^2\theta\right)
=\frac{3\cos^2\theta-1}{2}\;\frac{3z^2-1}{2},$$

where $\sin^2\theta=1-\cos^2\theta$ was used. So the rotated orbital contains the original one with coefficient $P_2(\cos\theta)$, which is therefore the overlap of the two d parts. The s parts overlap fully, and s–d terms vanish. Hence

$$S(\theta)=\frac16+\frac56\,\frac{3\cos^2\theta-1}{2}=\frac{5\cos^2\theta-1}{4}.$$

Orthogonality, $S=0$, requires

$$\cos\theta=\pm\frac1{\sqrt5},\qquad \theta=63.4^\circ\ \text{or}\ 116.6^\circ .$$

The two angles add up to 180° because s and d are both even under inversion: each hybrid has equal lobes at $\mathbf n$ and $-\mathbf n$. The condition fixes the angle between two *lines*, and the choice of lobes decides which of the two angles appears.

The condition also has a picture. The angular value of a hybrid is

$$h_{\mathbf n}(\mathbf r)=\frac{1+5P_2(\mathbf n\cdot\mathbf r)}{\sqrt{24\pi}},$$

and $1+5P_2(\cos\theta)=6S(\theta)$. If s and d are given the same radial function, two hybrids are thus orthogonal when each has a node along the other's axis. Real 6s and 5d orbitals have different radial parts, so the actual node angle changes with distance from the nucleus. The overlap $S(\theta)$ and the angles found above do not depend on this.

**Six such lines exist, in one arrangement**

Put one axis along $z$. For each of the other five, take the end that points upwards:

$$\mathbf n_i=\left(\tfrac{2}{\sqrt5}\cos\varphi_i,\ \tfrac{2}{\sqrt5}\sin\varphi_i,\ \tfrac1{\sqrt5}\right).$$

Each pair of these must also have scalar product $\pm1/\sqrt5$:

$$\frac15+\frac45\cos\Delta\varphi=\pm\frac1{\sqrt5}
\quad\Rightarrow\quad \cos\Delta\varphi=\frac{-1\pm\sqrt5}{4}.$$

The solutions are $\Delta\varphi=\pm72^\circ$ and $\pm144^\circ$. Measured from any one axis, the others can lie only at 72°, 144°, 216° and 288°. Five different axes fill all the places, so they form a regular pentagon, and a seventh axis has no room. Apart from rotations, the solution is unique: the six lines through opposite corners of an icosahedron. This is how six directions can be equivalent without being octahedral.

Six hydrogens occupy one end of each line, which gives $2^6=64$ choices. They form four shapes:

- a ring of five with the sixth H above it, on the ring's side (C5v, ten 63.4° angles);
- the same ring with the sixth H on the opposite side (C5v, five);
- a small triangle with a larger one staggered against it (C3v, nine);
- a small triangle with a larger one eclipsed, a distorted trigonal prism (C3v, six).

The icosahedron has 120 symmetry operations. A C5v shape keeps 10 of them and so occurs in 12 orientations; a C3v shape keeps 6 and occurs in 20. Since $12+12+20+20=64$, the list is complete.

**The octahedral test**

An octahedron has 12 angles of 90° and 3 of 180°. The overlaps are

$$S(90^\circ)=-\tfrac14,\qquad S(180^\circ)=1 .$$

Neither is zero. The second is the more serious failure: opposite hybrids are identical, so the six directed functions contain only three different ones.

The eigenvalues $\lambda$ of the 6×6 overlap matrix show this. The three differences between opposite hybrids vanish, giving $\lambda=0$ three times. For the sums of opposite hybrids, $\lambda$ is twice an eigenvalue of the 3×3 matrix with 1 on the diagonal and $-\tfrac14$ elsewhere. The fully symmetric combination gives $2(1-\tfrac12)=1$, and the other two give $2(1+\tfrac14)=\tfrac52$.

Changing the s:d ratio does not help. With weights $\tfrac13$ and $\tfrac23$, the 90° overlap becomes $\tfrac13+\tfrac23(-\tfrac12)=0$, but this sd² set still supplies three functions, not six. The three odd combinations of hydrogen orbitals (t₁u) have no partner among s and d because of parity.

Within the s, p and d shells, odd partners can come only from p orbitals, whose σ overlap is $\cos\theta$. With weights $w_s,w_p,w_d$, the octahedral conditions are

$$w_s-\tfrac12w_d=0,\qquad w_s-w_p+w_d=0,\qquad w_s+w_p+w_d=1 .$$

The first gives $w_d=2w_s$, the second $w_p=3w_s$, and the third $w_s=\tfrac16$. This is the sp³d² set, with half its weight in p. The octahedron is therefore excluded for s and d alone, not for every tungsten compound.

**What the failure costs in a simple model**

Give all metal and hydrogen orbitals the same energy, taken as zero. Let each H 1s orbital couple with strength $-\beta$ (with $\beta>0$) to the hybrid pointing at it, and neglect everything between hydrogens. If $C$ holds the coefficients of the six directed hybrids in the s,d basis, the coupling block is $-\beta C$. The orbital energies are $\pm\beta$ times the singular values of $C$, which are $\sqrt{\lambda_i}$ because $C^TC$ is the overlap matrix. Twelve electrons fill the lower six levels:

$$E=-2\beta\sum_{i=1}^{6}\sqrt{\lambda_i}.$$

The diagonal overlaps are 1, so $\sum\lambda_i=6$. The Cauchy–Schwarz inequality then gives $\sum\sqrt{\lambda_i}\le\sqrt{6\cdot6}=6$, with equality only if every $\lambda_i=1$, that is, for orthogonal hybrids. In this model, that is the sense in which the angles are preferred:

$$E_{\rm sd^5}=-12\beta,\qquad
E_{\rm oct}=-2\beta\left(1+2\sqrt{\tfrac52}\right)=-8.32\beta .$$

The octahedron keeps 69% of the covalent stabilization.

Small distortions are cheap. Expanding $\sqrt{\lambda_i}$ about 1 to second order, and using $\sum(\lambda_i-1)^2=2\sum_{i<j}S_{ij}^2$, gives a cost of $\tfrac12\beta\sum_{i<j}S_{ij}^2$. At the preferred angles $|dS/d\theta|=\tfrac52\sin\theta|\cos\theta|=1$, so for small changes $|S|$ equals the change of the angle in radians. The angles cannot change one at a time, so consider tilting a single H by a small angle $\delta$. Its angles to the other five lines change by $\delta|\cos\varphi_j|$, where $\varphi_j$ are the azimuths of those lines about the original H direction, measured from the direction of the tilt. For a regular pentagon $\sum_j\cos^2\varphi_j=\tfrac52$, so the cost is $\tfrac54\beta\delta^2$. A tilt of 10° (0.17 rad) costs about $0.038\beta$, a small part of the total $12\beta$. Real angles can therefore move away from the ideal ones under modest forces.

**A calculation on WH₆**

I compared the shapes by restricted Hartree–Fock (RHF) in the def2-SVP basis, with an effective core potential on W. The octahedron was the closed-shell configuration a₁g² e_g⁴ t₁u⁶. Relative to its energy at $r=3.3$ bohr, it lies 0.04734 hartree higher at 3.1 bohr and 0.00256 hartree higher at 3.5 bohr. The minimum of the parabola through these points is

$$r=3.3+\frac{0.2\,(0.04734-0.00256)}{2\,(0.04734+0.00256)}=3.39\ \text{bohr}\quad(0.179\ \text{nm}).$$

All shapes were then compared at this fixed length, with ideal angles. The length is chosen for the octahedron and so favours it: shortening the bonds of the C5v shape with five small angles to 3.15 bohr lowers its RHF energy by a further 0.6 eV. Energies relative to the octahedron, in hartree, are:

| Shape | RHF | MP2 |
|---|---:|---:|
| C5v, 5 small angles | −0.163 | −0.234 |
| C3v, 6 small angles | −0.161 | −0.234 |
| C3v, 9 small angles | −0.125 | −0.220 |
| C5v, 10 small angles | −0.102 | −0.210 |

All four sd⁵ shapes lie below the octahedron. For the first, the RHF difference is 4.4 eV. MP2, a second-order estimate of electron correlation, raises it to 6.4 eV. Both levels give the same sign, but a correction of that size leaves the magnitude uncertain by electronvolts. The numbers are also not converged in the basis. At the same geometry, the larger def2-TZVP basis gives 3.6 eV (RHF) and 5.3 eV (MP2) for this shape, so the first two rows of the table move by 0.03 to 0.04 hartree, while staying close to each other.

The simple model gives all four shapes the same energy; RHF spreads them over 0.061 hartree. The energy rises with the number of small angles. The model leaves out both repulsion between the bonds and p participation, and this calculation does not separate their effects. The first two shapes are too close for this calculation to rank.

The orbitals show the parity argument at work. In the octahedron, three of the six occupied valence orbitals contain no W s or d character. Löwdin populations, which depend on the basis, give W the following numbers of valence electrons:

| Shape | s | p | d |
|---|---:|---:|---:|
| Octahedron | 0.73 | 1.37 | 2.68 |
| C5v, 5 small angles | 0.61 | 0.69 | 4.37 |

The octahedron uses more p and much less d. In the C5v shape, p makes up $0.69/5.66\approx12\%$ of the summed s, p and d population of W in this basis. That shape has no inversion centre, so p can mix with s and d, and pure sd⁵ is an approximation there too. The percentage itself is not a reliable measure of how much p takes part, because it changes with the basis and the way of counting.

**How this compares with the real molecule**

WH₆ has been observed as single molecules trapped in a cold solid matrix, and its spectra are assigned to a distorted trigonal prism, the C3v type with six small angles. That agrees with the rejection of the octahedron, but the real angles need not be 63.4° and 116.6°. The model omits p participation and repulsion between the bonds, and I did not relax the geometry, so I cannot say how far the angles shift. The 0.179 nm above belongs to the hypothetical octahedron and is not a prediction for the real bond. Spin–orbit coupling, vibration and open-shell states were also left out.

So your exercise has a definite answer: octahedral WH₆ cannot satisfy the sd⁵ conditions at any of its 15 angles. The full numerical output is given below.

## Calculated quantities

```
sd5 angle, small: 63.4349 degrees
sd5 angle, large: 116.5651 degrees
azimuths of other axes: 72.00 144.00 216.00 288.00 degrees
octahedral overlap at 90 degrees: -0.2500
octahedral overlap at 180 degrees: 1.0000
octahedral overlap eigenvalues: 0.000 0.000 0.000 1.000 2.500 2.500
model energy, sd5 axes: -12.0000 beta
model energy, octahedron: -8.3246 beta
octahedron / sd5 model energy: 0.6937
octahedral s, p, d weights: 0.1667 0.5000 0.3333
shape with 5 small angles: C5v, 12 of 64 choices
shape with 6 small angles: C3v, 20 of 64 choices
shape with 9 small angles: C3v, 20 of 64 choices
shape with 10 small angles: C5v, 12 of 64 choices
WH6, RHF and MP2, def2-SVP with core potential
octahedron RHF at r = 3.1 bohr: -69.452208 hartree
octahedron RHF at r = 3.3 bohr: -69.499547 hartree
octahedron RHF at r = 3.5 bohr: -69.496992 hartree
best octahedral r: 3.3898 bohr = 0.17938 nm
octahedron RHF energy: -69.503398 hartree
octahedron MP2 energy: -69.695728 hartree
octahedron orbital gap: 0.3358 hartree
energies relative to octahedron, same r (hartree):
  C5v, 5 small angles: RHF -0.1631, MP2 -0.2343
  C3v, 6 small angles: RHF -0.1609, MP2 -0.2342
  C3v, 9 small angles: RHF -0.1245, MP2 -0.2202
  C5v, 10 small angles: RHF -0.1024, MP2 -0.2096
lowest RHF sd5 shape: C5v, 5 small angles
its RHF lowering: 0.1631 hartree = 4.44 eV
its MP2 lowering: 0.2343 hartree = 6.37 eV
octahedral valence orbitals without W s,d: 3 of 6
W Loewdin population in valence orbitals (electrons):
  octahedron: s 0.727, p 1.371, d 2.678
  lowest sd5: s 0.607, p 0.687, d 4.365
```
